# Comment on where the viscous voltage sits in a Corbino disc: a program that tests the result

```python
"""Radial (Corbino) viscous electron flow: no bulk viscous force, yet heating.

Result under test: for v = A/r between radii a < b and uniform viscosity eta,
the viscous force is zero, the heating is 4 pi eta A^2 (1/a^2 - 1/b^2), and the
voltage sits at the contacts: a drop 2 eta A/(n e a^2) at a and a rise
2 eta A/(n e b^2) at b, counted along the carrier motion.
Symbols: n sheet density, m effective mass, A = I/(2 pi n e), I current,
l relaxation length of the second angular harmonic, vF Fermi velocity,
nu = vF l/4 kinematic viscosity, eta = n m nu.
Contacts: same carriers and density, but a very short scattering length, from
scattering that conserves momentum.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy import sparse
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.sparse.linalg import spsolve


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---------- symbolic tests from the Cartesian definition of stress ----------
x, y, flow, c, eta0 = sp.symbols("x y A c eta0", positive=True)
coords = (x, y)
q = x**2 + y**2


def strain_rate(velocity):
    grad = sp.Matrix(2, 2, lambda i, j: sp.diff(velocity[i], coords[j]))
    return (grad + grad.T) / 2


def viscous_force(velocity, viscosity):
    e = strain_rate(velocity)
    return [sp.simplify(sum(sp.diff(2 * viscosity * e[i, j], coords[j])
                            for j in range(2))) for i in range(2)]


radial = (flow * x / q, flow * y / q)
e_radial = strain_rate(radial)
assert sp.simplify(e_radial.trace()) == 0
assert viscous_force(radial, eta0) == [0, 0]
heating = 2 * eta0 * sum(entry**2 for entry in e_radial)
assert sp.simplify(heating - 4 * eta0 * flow**2 / q**2) == 0

# Another potential flow is force-free too; channel flow is not.
potential = x**3 - 3 * x * y**2
other_flow = (sp.diff(potential, x), sp.diff(potential, y))
assert viscous_force(other_flow, eta0) == [0, 0]
assert sp.simplify(sum(entry**2 for entry in strain_rate(other_flow))) != 0
channel_force = viscous_force((y * (1 - y), sp.Integer(0)), eta0)
assert channel_force[0] != 0

# Nonuniform viscosity: the force is -2 (d eta/dr) A/r^2.
graded = sp.exp(c * q)
force = viscous_force(radial, graded)
radial_force = (x * force[0] + y * force[1]) / sp.sqrt(q)
eta_slope = 2 * c * sp.sqrt(q) * graded
assert sp.simplify(radial_force + 2 * eta_slope * flow / q) == 0

# The inertial term is the gradient of v^2/2.
for i in range(2):
    convective = sum(radial[j] * sp.diff(radial[i], coords[j])
                     for j in range(2))
    bernoulli = sp.diff((radial[0]**2 + radial[1]**2) / 2, coords[i])
    assert sp.simplify(convective - bernoulli) == 0

# ---------- smooth contact layers: voltage work equals heating ----------
r_grid = np.linspace(0.5, 3.5, 60001)
layer = 0.02
eta_profile = 0.5 * (np.tanh((r_grid - 1) / layer)
                     - np.tanh((r_grid - 3) / layer))
drop_from_force = trapezoid(2 * np.gradient(eta_profile, r_grid)
                            / r_grid**2, r_grid)
drop_from_heat = trapezoid(4 * eta_profile / r_grid**3, r_grid)
assert abs(drop_from_force / drop_from_heat - 1) < 1e-5
# The remaining difference from sharp contacts is of order layer^2.
assert abs(drop_from_force / (2 * (1 - 1 / 9)) - 1) < 5e-3


# ---------- kinetic solution with contacts included ----------
CONTACT_PATH = 0.005


def kinetic_potential(bulk_path, odd_factor=1.0, highest=16):
    """Non-Ohmic potential versus r, for a = 1, b = 3 and f1 = 1/r.

    Solves the angular harmonics f_k, k = 2..highest, of the linear
    Boltzmann equation on a staggered grid. Odd harmonics may relax more
    slowly in the bulk, by odd_factor. The potential then follows from
    the momentum equation without its momentum-relaxing term.
    """
    even_r = np.linspace(0.6, 3.4, 1601)
    step = even_r[1] - even_r[0]
    odd_r = 0.5 * (even_r[1:] + even_r[:-1])
    size = len(even_r)

    def path(r, factor):
        window = 0.5 * (np.tanh((r - 1) / 0.01) - np.tanh((r - 3) / 0.01))
        return CONTACT_PATH + (factor * bulk_path - CONTACT_PATH) * window

    to_even = sparse.diags([1.0, -1.0], [0, -1], shape=(size, size - 1)) / step
    to_odd = sparse.diags([-1.0, 1.0], [0, 1], shape=(size - 1, size)) / step
    count = highest - 1
    blocks = [[None] * count for _ in range(count)]
    for k in range(2, highest + 1):
        row = k - 2
        if k % 2 == 0:
            r, neighbour, diff, free = even_r, odd_r, to_even, path(even_r, 1.0)
        else:
            r, neighbour, diff = odd_r, even_r, to_odd
            free = path(odd_r, odd_factor)
        blocks[row][row] = sparse.eye(len(r))
        if k < highest:
            blocks[row][row + 1] = (sparse.diags(free / 2 * r**(-(k + 1.0)))
                                    @ diff @ sparse.diags(neighbour**(k + 1.0)))
        if k > 2:
            blocks[row][row - 1] = (sparse.diags(free / 2 * r**(k - 1.0))
                                    @ diff @ sparse.diags(neighbour**(1.0 - k)))
    matrix = sparse.bmat(blocks, format="csc")
    source = np.zeros(matrix.shape[0])
    source[:size] = path(even_r, 1.0) / even_r**2
    f2 = spsolve(matrix, source)[:size]
    potential_r = (-cumulative_trapezoid(f2 / even_r, even_r, initial=0.0)
                   - f2 / 2)
    return lambda radius: float(np.interp(radius, even_r, potential_r))


def viscous_jump(bulk_path, radius):
    """Jump 2 nu/(vF r^2) in the kinetic units, less the contact's own part."""
    nu_over_vf = (bulk_path - CONTACT_PATH) / 4
    return 2 * nu_over_vf / radius**2


inner_errors = []
for knudsen in (0.05, 0.1, 0.2):
    u = kinetic_potential(knudsen)
    inner_errors.append((u(0.8) - u(2.0)) / viscous_jump(knudsen, 1.0) - 1)
    if knudsen == 0.05:
        outer_ratio = (u(3.2) - u(2.0)) / viscous_jump(knudsen, 3.0)
        flatness = abs(u(1.5) - u(2.5)) / (u(0.8) - u(2.0))
assert abs(inner_errors[0]) < 0.04
assert abs(inner_errors[0]) < abs(inner_errors[1]) < abs(inner_errors[2])
assert abs(outer_ratio - 1) < 0.04
assert flatness < 1e-3

# ---------- worked example, SI inside, engineering units in print ----------
e, hbar, kB = const.e, const.hbar, const.k
density = 2.0e15
mass_ratio = 0.07
mass = mass_ratio * const.m_e
mobility = 100.0
length_ee = 0.25e-6
a, b = 1.0e-6, 3.0e-6
current = 2.0e-6
temperature = 20.0

k_fermi = np.sqrt(2 * np.pi * density)
v_fermi = hbar * k_fermi / mass
e_fermi = mass * v_fermi**2 / 2
length_mr = v_fermi * mobility * mass / e
length_2 = 1 / (1 / length_ee + 1 / length_mr)
nu = v_fermi * length_2 / 4
eta = density * mass * nu
A = current / (2 * np.pi * density * e)
drop_inner = 2 * eta * A / (density * e * a**2)
rise_outer = 2 * eta * A / (density * e * b**2)
net_drop = drop_inner - rise_outer
R_viscous = eta * (1 / a**2 - 1 / b**2) / (np.pi * density**2 * e**2)


def numeric_strain(radius, angle=0.7):
    """Strain-rate tensor by central differences of the Cartesian velocity."""
    point = radius * np.array([np.cos(angle), np.sin(angle)])
    h = 1e-4 * radius
    grad = np.zeros((2, 2))
    for j in range(2):
        shift = np.zeros(2)
        shift[j] = h
        plus, minus = point + shift, point - shift
        grad[:, j] = A * (plus / (plus @ plus) - minus / (minus @ minus)) / (2 * h)
    return (grad + grad.T) / 2, point / radius


def heat_integrand(s):
    strain, _ = numeric_strain(s * a)
    return 2 * eta * np.sum(strain**2) * 2 * np.pi * s * a * a


def stress_power(radius):
    """Power carried outward through a circle by the viscous stress."""
    strain, normal = numeric_strain(radius)
    return -2 * np.pi * radius * (A / radius) * 2 * eta * (normal @ strain @ normal)


heat = quad(heat_integrand, 1, b / a, epsabs=0, epsrel=1e-8)[0]
power_in, power_out = stress_power(a), stress_power(b)
assert abs(heat / (current * net_drop) - 1) < 1e-6
assert abs(heat / (current**2 * R_viscous) - 1) < 1e-6
assert abs(power_in / (current * drop_inner) - 1) < 1e-6
assert abs(power_out / (current * rise_outer) - 1) < 1e-6

# Effects left out of the simple viscous model.
sheet_conductivity = density * e * mobility
R_ohmic = quad(lambda s: 1 / (2 * np.pi * s * sheet_conductivity), 1, b / a)[0]
modes_inner = k_fermi * 2 * np.pi * a / np.pi
R_sharvin = const.h / (2 * e**2) / modes_inner
viscous_to_sharvin = drop_inner / current / R_sharvin
assert abs(viscous_to_sharvin / (length_2 / (np.pi * a)) - 1) < 1e-10

path_scaled = length_2 / a
hydro_total = viscous_jump(path_scaled, 1.0) - viscous_jump(path_scaled, 3.0)
kinetic_ratios = []
for odd_factor in (1.0, 3.0):
    by_order = []
    for highest in (16, 24):
        u = kinetic_potential(path_scaled, odd_factor, highest)
        by_order.append((u(0.8) - u(3.2)) / hydro_total)
        if odd_factor == 1.0:
            bulk_residual = abs(u(1.5) - u(2.5)) / (u(0.8) - u(2.0))
    assert abs(by_order[1] - by_order[0]) < 0.02
    kinetic_ratios.append(by_order[1])

kT = kB * temperature
chemical = kT * np.log(np.expm1(e_fermi / kT))
thermal_integral = quad(lambda s: s / (np.exp(s - chemical / kT) + 1), 0, 60)[0]
thermal_ratio = 2 * thermal_integral * (kT / e_fermi)**2
ee_scale = v_fermi * hbar * e_fermi / kT**2
speed_inner = A / a
bernoulli_voltage = mass * A**2 * (1 / a**2 - 1 / b**2) / (2 * e)
reynolds = speed_inner * a / nu
total_heat = current**2 * (R_viscous + R_ohmic)
heat_conductance = ((np.pi**2 / 3) * (kB / e)**2 * sheet_conductivity
                    * temperature * length_ee / length_mr)
self_heating = total_heat * np.log(b / a) / (2 * np.pi * heat_conductance)

print("KINETIC TEST (a = 1, b = 3)")
for knudsen, error in zip((0.05, 0.1, 0.2), inner_errors):
    show(f"inner jump, kinetic minus viscous (from l - contact path), l/a = {knudsen}", 100 * error, "%", 3)
show("outer rise, kinetic / viscous (from l - contact path), l/a = 0.05", outer_ratio)
show("bulk change r=1.5 to 2.5 / inner jump, l/a = 0.05 (grid-dependent, order of magnitude only)", flatness, "", 2)
print("EXAMPLE INPUTS")
show("sheet density", density * 1e-4, "cm^-2")
show("effective mass", mass_ratio, "electron masses")
show("mobility", mobility * 1e4, "cm^2/Vs")
show("electron-electron length", length_ee * 1e6, "um")
show("inner radius", a * 1e6, "um")
show("outer radius", b * 1e6, "um")
show("current", current * 1e6, "uA")
show("temperature", temperature, "K")
print("EXAMPLE RESULTS")
show("Fermi wave number", k_fermi * 1e-9, "nm^-1")
show("Fermi velocity", v_fermi * 1e-3, "km/s")
show("Fermi energy", e_fermi / e * 1e3, "meV")
show("momentum-relaxing length", length_mr * 1e6, "um")
show("second-harmonic length l", length_2 * 1e6, "um")
show("kinematic viscosity", nu * 1e4, "cm^2/s")
show("shear viscosity", eta, "kg/s")
show("drift speed at inner contact", speed_inner * 1e-3, "km/s")
show("viscous drop at inner contact", drop_inner * 1e6, "uV")
show("viscous rise at outer contact", rise_outer * 1e6, "uV")
show("net viscous drop", net_drop * 1e6, "uV")
show("viscous resistance", R_viscous, "ohm")
show("heating by quadrature", heat * 1e12, "pW")
show("stress power entering at inner contact", power_in * 1e12, "pW")
show("stress power leaving at outer contact", power_out * 1e12, "pW")
print("EFFECTS LEFT OUT")
show("Ohmic bulk resistance", R_ohmic, "ohm")
show("Ohmic bulk drop", current * R_ohmic * 1e6, "uV")
show("Sharvin resistance scale, inner circumference", R_sharvin, "ohm")
show("inner viscous jump / Sharvin drop", viscous_to_sharvin, "", 3)
show("l/a", path_scaled, "", 3)
show("net drop, kinetic / viscous (from l - contact path), thin contact layers", kinetic_ratios[0], "", 3)
show("same, odd harmonics with 3 times the length", kinetic_ratios[1], "", 3)
show("kinetic bulk change 1.5 to 2.5 um / inner jump, all harmonics with the same length", bulk_residual, "", 2)
show("thermal energy / Fermi energy", kT / e_fermi, "", 3)
show("viscosity factor from thermal smearing, fixed time", thermal_ratio, "", 3)
show("rough electron-electron length from T^2 law", ee_scale * 1e6, "um", 2)
show("Bernoulli potential difference", bernoulli_voltage * 1e6, "uV", 3)
show("Reynolds number", reynolds, "", 2)
show("density-change scale, e x drop / Fermi energy", e * drop_inner / e_fermi, "", 2)
show("rough electron self-heating", self_heating * 1e3, "mK", 2)
print("ALL CHECKS PASSED")
```

It prints:

```
KINETIC TEST (a = 1, b = 3)
inner jump, kinetic minus viscous (from l - contact path), l/a = 0.05: -1.11 %
inner jump, kinetic minus viscous (from l - contact path), l/a = 0.1: -2.96 %
inner jump, kinetic minus viscous (from l - contact path), l/a = 0.2: -7.19 %
outer rise, kinetic / viscous (from l - contact path), l/a = 0.05: 1.003
bulk change r=1.5 to 2.5 / inner jump, l/a = 0.05 (grid-dependent, order of magnitude only): 8.1e-07
EXAMPLE INPUTS
sheet density: 2e+11 cm^-2
effective mass: 0.07 electron masses
mobility: 1e+06 cm^2/Vs
electron-electron length: 0.25 um
inner radius: 1 um
outer radius: 3 um
current: 2 uA
temperature: 20 K
EXAMPLE RESULTS
Fermi wave number: 0.1121 nm^-1
Fermi velocity: 185.4 km/s
Fermi energy: 6.84 meV
momentum-relaxing length: 7.379 um
second-harmonic length l: 0.2418 um
kinematic viscosity: 112.1 cm^2/s
shear viscosity: 1.429e-18 kg/s
drift speed at inner contact: 0.9934 km/s
viscous drop at inner contact: 8.862 uV
viscous rise at outer contact: 0.9846 uV
net viscous drop: 7.877 uV
viscous resistance: 3.939 ohm
heating by quadrature: 15.75 pW
stress power entering at inner contact: 17.72 pW
stress power leaving at outer contact: 1.969 pW
EFFECTS LEFT OUT
Ohmic bulk resistance: 5.457 ohm
Ohmic bulk drop: 10.91 uV
Sharvin resistance scale, inner circumference: 57.57 ohm
inner viscous jump / Sharvin drop: 0.077
l/a: 0.242
net drop, kinetic / viscous (from l - contact path), thin contact layers: 0.895
same, odd harmonics with 3 times the length: 0.81
kinetic bulk change 1.5 to 2.5 um / inner jump, all harmonics with the same length: 0.008
thermal energy / Fermi energy: 0.252
viscosity factor from thermal smearing, fixed time: 1.2
rough electron-electron length from T^2 law: 0.28 um
Bernoulli potential difference: 0.175 uV
Reynolds number: 0.089
density-change scale, e x drop / Fermi energy: 0.0013
rough electron self-heating: 12 mK
ALL CHECKS PASSED
```
